# Why a heated MOS capacitor can falsely show more interface states

## A threefold rise with nothing added

A silicon capacitor with a 10 nm oxide is held 0.25 V from flat band while its conductance is recorded from 1 kHz to 1 MHz. At 300 K the loss peak gives an interface-state density of $2.00\times10^{10}$ cm$^{-2}$eV$^{-1}$. At 450 K the same reading gives $6.52\times10^{10}$. These spectra are calculated, and the density put into the calculation was $2.00\times10^{10}$ at both temperatures. The extra loss must come from something else that responds in the same band.

The substrate is p-type with $10^{15}$ acceptors per cm$^3$, so electrons are the minority carriers. Every bias is measured from flat band at the temperature concerned. The model is one-dimensional and laterally uniform, with small signals about equilibrium, Boltzmann carriers and an insulating oxide. Interface states have uniform density $D$ and one capture coefficient $c$ for both carriers. Bulk generation centres lie at midgap and store no charge.

The algebra uses atomic units with $e=1$, $\beta=1/kT$ and silicon permittivity $\epsilon=11.7/4\pi$. Capacitances and conductances are per area. In engineering units a density-over-field capacitance $n/F$ becomes $qn/F$, and $D$ becomes $qD$.

## Contribution 1: the depletion and inversion charge

Let $\psi$ be the potential relative to the neutral bulk, where the densities are $p_0$ and $n_0$. Then $p=p_0e^{-\beta\psi}$, $n=n_0e^{\beta\psi}$, and neutrality fixes the acceptor density at $p_0-n_0$. Poisson's equation is

$$\epsilon\psi''=p_0(1-e^{-\beta\psi})+n_0(e^{\beta\psi}-1).$$

Multiply by $\psi'$ and integrate from the bulk, where $\psi=\psi'=0$. With $F=-\psi'$,

$$\frac{\epsilon F^2}{2}=\frac1\beta\left[p_0(e^{-\beta\psi}+\beta\psi-1)+n_0(e^{\beta\psi}-\beta\psi-1)\right].$$

By Gauss's law the charge facing the semiconductor is $Q=\epsilon F_s$, where $s$ marks the surface. Differentiating the first integral gives $\epsilon F_s\,dF_s/d\psi_s$ on the left, so $dQ/d\psi_s=C_D+C_I$ with

$$C_D=\frac{p_0(1-e^{-\beta\psi_s})}{F_s},\qquad C_I=\frac{n_0(e^{\beta\psi_s}-1)}{F_s}.$$

Now let the electron quasi-Fermi potential depart from equilibrium by $v_m$, so that $n=n_0e^{\beta(\psi-v_m)}$. Take $v_m$ as uniform across the space-charge layer and the hole level as flat; the latter is ground. At fixed $\psi_s$ the electron term in the first integral changes by $-n_0(e^{\beta\psi_s}-1)v_m$, so $Q$ changes by $-C_Iv_m$. Hence

$$\delta Q=C_Dv_s+C_I(v_s-v_m).$$

This is a capacitor $C_D$ from the surface node to ground and a capacitor $C_I$ from the surface node to a minority node.

The electron charge itself is $N=\int_0^{\psi_s}n_0(e^{\beta\psi}-1)e^{-\beta v_m}d\psi/F$. Its derivative with respect to $\psi_s$ is $C_I$. Its derivative with respect to $v_m$ acts on the exponential and on $F$, and equals $-(C_I+C_J)$, where

$$C_I+C_J=\int_0^{\psi_s}n_0(e^{\beta\psi}-1)\left[\frac{\beta}{F}-\frac{n_0(e^{\beta\psi}-1)}{\epsilon F^3}\right]d\psi .$$

$C_J$ couples the minority node directly to the bulk. Very near $\psi=0$, where a uniform $v_m$ is no longer justified, the second term makes the integrand go as $-1/\psi$, so the integral must be stopped short of zero. The weight of that term is tiny: at 450 K, moving the cutoff from 1 mV to $10^{-10}$ V changes $C_J$ by less than 1%. At 450 K and 0.25 V, $C_D=19.7$, $C_I=14.4$ and $C_J=1.9$ nF/cm$^2$, while the interface states carry $qD=3.2$ nF/cm$^2$. The inversion charge outweighs the quantity being sought.

## Contribution 2: the supply of minority carriers

$C_I$ causes loss only if electrons arrive with a delay. The bulk centres recombine at the rate $(np-n_i^2)/[\tau(n+p+2n_i)]$. With $np=n_i^2e^{-\beta v_m}$, the net generation to first order is $\beta r v_m$, where $r=n_i^2/[\tau(n+p+2n_i)]$. Let $r_b$ be its bulk value. The excess over the bulk gives

$$G_{gen}=\beta\int(r-r_b)\,dx .$$

In the neutral bulk $\delta n=-\beta n_0v$ obeys $D_n\delta n''=(i\omega+1/\tau_b)\delta n$, with $\tau_b=n_0/r_b$. It decays as $\exp(-x\sqrt{1+i\omega\tau_b}/L)$, where $L=\sqrt{D_n\tau_b}$. Its flux at the space-charge layer adds a diffusion term, so the supply admittance is

$$Y_g=G_{gen}+G_{diff}\sqrt{1+i\omega\tau_b},\qquad G_{diff}=\beta n_0D_n/L .$$

This needs a substrate much thicker than $L$: here 500 µm against 41 µm at 450 K.

When the surface is inverted, generation is concentrated where $n\approx p\approx n_i$. Write $n=n_ie^y$, $p=n_ie^{-y}$ and $dx=dy/(\beta F_i)$, with $F_i$ the field at that depth. Then

$$G_{gen}\simeq\frac{n_i}{2\tau F_i}\int_{-\infty}^{\infty}\frac{dy}{1+\cosh y}=\frac{n_i}{\tau F_i},$$

because the integral is $[\tanh(y/2)]=2$. At 1 V and 300 K this gives 187 nS/cm$^2$ against 189 from the full integral. Diffusion adds only 3.6. Generation scales as $n_i$ and diffusion as $n_i^2$, so diffusion overtakes on heating.

## Contribution 3: the interface states

A state with occupancy $f$ obeys

$$\dot f=c[n_s(1-f)-n_1f]-c[p_sf-p_1(1-f)],$$

where $n_1$ and $p_1$ set the emission rates. Give the state its own level $v_t$, so that $\delta f=\beta f(1-f)(v_s-v_t)$. In equilibrium each capture rate equals its emission rate. Out of equilibrium the ratio is $e^{\beta(v_t-v_m)}$ for electrons and $e^{-\beta v_t}$ for holes. To first order,

$$i\omega\beta f(1-f)(v_s-v_t)=\beta cn_s(1-f)(v_t-v_m)+\beta cp_sf\,v_t .$$

Multiply by $D\,dE$ and use $df=\beta f(1-f)dE$ in magnitude. Each slice of states is a node with

$$C_t=D\,df,\quad g_n=\frac{Dcn_s\,df}{f},\quad g_p=\frac{Dcp_s\,df}{1-f}.$$

If holes alone exchange with the states, a slice has admittance $i\omega C_tg_p/(i\omega C_t+g_p)$. With $x=\omega/cp_s$ and $u=1-f$, the total loss is

$$\frac{G_p}{\omega}=D\int_0^1\frac{xu\,du}{1+x^2u^2}=D\,\frac{\ln(1+x^2)}{2x}.$$

Its maximum is $0.402D$, at $x=1.98$. The usual estimate is therefore

$$D_{app}=2.485\,(G_p/\omega)_{max}/q .$$

Here $G_p$ is the real part of the semiconductor admittance, after the oxide capacitance $C_{ox}=345$ nF/cm$^2$ and the series resistance have been removed. At 300 K the surface potential is 0.224 V, so $p_s=10^{15}e^{-8.68}=1.7\times10^{11}$ cm$^{-3}$. With $c=3\times10^{-8}$ cm$^3$/s the peak belongs at $1.98\,cp_s/2\pi=1.6$ kHz; the nearest sampled frequency is 1.8 kHz. The estimate is sound there because its assumption holds: $n_s=7\times10^8$ cm$^{-3}$ is far below $p_s$, so the states exchange almost only holes. The inversion layer adds nothing noticeable, since $C_I$ is only $1.4\times10^{-5}$ nF/cm$^2$.

## Joining the contributions

Kirchhoff's law at each trap node gives

$$v_t=\frac{i\omega C_tv_s+g_nv_m}{T},\qquad T=i\omega C_t+g_n+g_p .$$

Insert this in the trap current leaving the surface, $\sum i\omega C_t(v_s-v_t)$, and in the current reaching the minority node, $\sum g_n(v_t-v_m)$. The first is $Y_{ss}v_s-Y_{sm}v_m$ with

$$Y_{ss}=\sum\frac{i\omega C_t(g_n+g_p)}{T},\qquad Y_{sm}=\sum\frac{i\omega C_tg_n}{T}.$$

The balance at the minority node is $(i\omega C_I+Y_{sm})v_s=Y_{mm}v_m$, with

$$Y_{mm}=i\omega(C_I+C_J)+Y_g+\sum\frac{g_n(i\omega C_t+g_p)}{T}.$$

Eliminating $v_m$ from the total current at the surface node gives

$$Y_s=i\omega(C_D+C_I)+Y_{ss}-\frac{(i\omega C_I+Y_{sm})^2}{Y_{mm}} .$$

Lumping the carriers into nodes is an approximation. It was tested against a grid solution of Poisson's equation, both continuity equations and the trap rate equation. At 0.25 V the largest error in $G_p/\omega$, relative to the peak, is 0.16% at 300 K and 3.1% at 450 K.

## Weak inversion: the response gains weight

Set $D=0$ and omit the small $C_J$. What remains beside $C_D$ is $C_I$ in series with $Y_g$:

$$\frac{G_p}{\omega}=C_I\,\mathrm{Re}\frac{iY_g}{Y_g+i\omega C_I}.$$

There are two limits. If $Y_g$ is a plain conductance $G$, this is $C_Iz/(1+z^2)$ with $z=\omega C_I/G$, and the peak is $C_I/2$. If diffusion dominates and $\omega\tau_b\gg1$, then $Y_g$ has phase $\pi/4$. With $a=\omega C_I/|Y_g|$,

$$\frac{G_p}{\omega}=C_I\frac{a/\sqrt2}{1+\sqrt2a+a^2},$$

whose maximum, at $a=1$, is $C_I/(2+2\sqrt2)=0.207C_I$.

For $C_I=14.4$ nF/cm$^2$ the two limits correspond to apparent densities of $1.1\times10^{11}$ and $4.6\times10^{10}$ cm$^{-2}$eV$^{-1}$. The grid solution at 450 K with no interface states at all gives $5.1\times10^{10}$, between the limits and near the diffusive one. (Removing the states raises $C_I$ slightly, to 15.0 nF/cm$^2$, and the limits to $1.2\times10^{11}$ and $4.8\times10^{10}$.) Minority carriers alone thus produce a false density larger than the true one. The peak readings do not add: $5.1\times10^{10}$ plus the true $2.0\times10^{10}$ exceeds the $6.5\times10^{10}$ found with both. Two losses need not peak at the same frequency, and the circuit couples them, so they must be computed together.

The minority response does not have to become fast to enter the band. In depletion with $p\gg n_i$, $r\simeq n/\tau$ and $\beta\int n\,dx\simeq n_s/F_s$, so $G_{gen}\simeq C_I/\tau$. For diffusion, dividing the two definitions gives

$$\frac{G_{diff}}{C_I}\simeq\frac{\beta D_nF_s}{L}e^{-\beta\psi_s}.$$

In neither ratio does the factor $n_i^2$ survive. At 450 K the condition $p\gg n_i$ fails near the surface, and $G_{gen}$ is 1.2 mS/cm$^2$ instead of the 14 that $C_I/\tau$ would give; diffusion, at 35 mS/cm$^2$, then provides nearly all the supply. Counting the bulk supply alone, at the same surface potential as above, the rate $(G_{gen}+G_{diff})/2\pi C_I$ is 204 kHz at 300 K, inside the band already, and 404 kHz at 450 K. Over the same interval $C_I$ grows by a factor $1.05\times10^6$. To see why, use $n_s=n_i^2/p_s$: $n_i^2$ rises by $2.0\times10^7$, while $p_s$ at nearly fixed $\psi_s$ rises about 18 times. At this bias the surface passes from depletion at 300 K to weak inversion at 450 K, and heating brings in a response of suitable speed that previously had negligible weight.

Interface states, where present, also supply electrons, because they exchange both carriers. At low frequency their conductance is $\sum g_ng_p/(g_n+g_p)$. At 300 K this is 0.36 µS/cm$^2$ against 0.018 from the bulk, so the response is then much faster than 204 kHz, though its weight is still negligible. At 450 K it is 1.7 mS/cm$^2$ against 36, and the bulk sets the speed. The trap terms in $Y_{mm}$ include this path.

## Strong inversion: the response gains speed

At 1 V the inversion layer exists at every temperature considered, and the oxide limits the measured weight. While $\omega\tau_b\ll1$, expand the square root: diffusion becomes $G_{diff}$ in parallel with a storage capacitance $G_{diff}\tau_b/2$. Interface states follow the inversion layer, so replace $C_I$ by $C_I'=C_I+D$. Also let $C_J'=C_J+G_{diff}\tau_b/2$. The network then has one conductance, $G=G_{gen}+G_{diff}$, and one relaxation time $t$:

$$\frac{Y}{i\omega}=C_h+\frac{C_l-C_h}{1+i\omega t}.$$

Here $C_l$ and $C_h$ are the measured low- and high-frequency capacitances. Taking real and imaginary parts,

$$\frac{G_{meas}}{\omega}=(C_l-C_h)\frac{\omega t}{1+\omega^2t^2},$$

$$-\frac{dC_{meas}}{d\ln\omega}=(C_l-C_h)\frac{2\omega^2t^2}{(1+\omega^2t^2)^2}.$$

Both peak at $\omega t=1$ with height $(C_l-C_h)/2$. The time is $t=C_m/G$, where $C_m$ is the capacitance seen from the minority node with the gate drive at zero:

$$C_m=C_J'+\frac{C_I'(C_D+C_{ox})}{C_I'+C_D+C_{ox}} .$$

The grid solution gives these measured peaks:

| $T$ (K) | frequency (Hz) | height (nF/cm$^2$) |
|---|---|---|
| 300 | 0.106 | 135 |
| 350 | 5.93 | 138 |
| 400 | 396 | 139 |
| 450 | 16,800 | 133 |

These peaks include the substrate series resistance, about 2 Ω cm$^2$ at 450 K, which the formula for $t$ omits; without it the 450 K peak lies at 17.7 kHz. The formula agrees with the table within about 3% in frequency and 1.3% in height. The equality of the two peak heights was also tested and held within 6%. The height hardly moves, but the frequency climbs from far below the band into it. An observer at 1 kHz sees the single-relaxation loss rise from about 0.03 to 16 nF/cm$^2$. Reading that as interface states is wrong at either temperature, because the height measures $C_l-C_h$.

The frequency has an activation energy of 0.67 eV near 305 K and 1.12 eV near 445 K. Neither is a direct reading of half the gap or the gap, which are 0.56 and 1.08 eV at those temperatures. In the first case $n_i\propto T^{3/2}e^{-\beta E_g/2}$. The model's gap falls by about 0.26 meV/K near 305 K, which adds 0.04 eV, and the power of $T$ adds another 0.04 eV. That gives 0.64 eV; the small diffusion share and the weakening of $F_i$ with heat act in the direction of the rest. In the second case the diffusion law alone, at fixed $\tau_b$, would give about 1.27 eV, with the gap falling by about 0.31 meV/K near 445 K and the model's mobility varying as $T^{-2.3}$. The growth of $\tau_b$, the growing storage term in $C_m$ and the remaining generation lower it. The frequencies $G/2\pi C_m$ give 1.16 eV. The remaining difference comes from the series resistance, which slows the measured peak more as $G$ grows: with it removed, the grid solution gives 1.17 eV, and with it added, the circuit gives 1.12 eV. The change of slope identifies a passage from generation to diffusion, within this model.

## Separating the two responses

At 0.25 V the whole complex spectrum can be fitted by the circuit with $D$, $c$ and $\tau$ free. Doping, oxide capacitance, series resistance, mobilities, gap law, bias and temperature are taken as known. The grid spectra serve as noiseless data, and each temperature is fitted separately. Densities are in $10^{10}$ cm$^{-2}$eV$^{-1}$:

| $T$ (K) | from peak | from circuit |
|---|---|---|
| 300 | 2.00 | 2.00 |
| 350 | 2.12 | 2.00 |
| 400 | 2.51 | 2.00 |
| 425 | 3.22 | 2.00 |
| 450 | 6.52 | 2.00 |

At 450 K the rise is mostly due to $C_I$, which the circuit computes from the electrostatics and does not count as interface states. At 350 K $C_I$ is only 0.005 nF/cm$^2$, far too little for the 6% excess. There the states exchange electrons as well as holes, which the peak formula ignores and the circuit includes. The other parameters fare worse. At 450 K the fit returns $c=9.5\times10^{-8}$ cm$^3$/s against the input $3.0\times10^{-8}$, and a lifetime of 1.21 µs against 1.00. A likely reason for the first, not tested separately, is that the states exchange electrons at $cn_s\approx2\times10^7$ s$^{-1}$, above the top angular frequency of $6\times10^6$ s$^{-1}$. Their electron exchange then largely follows the inversion layer, and the spectrum says little about how quickly. Hole exchange is slower and leaves more trace, but the whole effect is still small: raising $c$ to the fitted value in the circuit, with $D$ and $\tau$ held, changes the spectrum by only about 8% of the loss peak. The circuit's own error of 3% can therefore shift $c$ strongly. A good value of $D$ does not certify the other two.

Temperature is the severe requirement. If the 450 K data are fitted as though taken at 451 K, $D$ falls to $1.44\times10^{10}$, an error of 28% relative to the input. The size can be traced. Between 425 and 450 K, $C_I$ grows from 2.90 to 14.36 nF/cm$^2$, or $\ln(14.36/2.90)/25=6.4\%$ per kelvin. This is an average over the interval, and the rate at 450 K itself is somewhat lower. One kelvin thus misplaces roughly 0.9 nF/cm$^2$, somewhat over a quarter of $qD$. The fit charges that error to the interface states.

## Beside a real Si/SiO$_2$ capacitor

The oxide thickness, doping and $D$ are rough values for a well-passivated silicon capacitor. The 1 µs lifetime is short for clean modern silicon; a longer one reduces the low-frequency supply and moves the strong-inversion peak down, but only so far, because for $\omega\tau_b\gg1$ the diffusion admittance no longer depends on the lifetime, and a long $L$ reaches the back contact. At 450 K the peak falls to 4.9 kHz for 10 µs, 1.6 kHz for 100 µs and about 1 kHz for 1 ms, and it is no longer a single relaxation. The apparent density at 0.25 V falls only to about $5.1\times10^{10}$, so a long lifetime does not remove the false rise. On p-type substrates an inverted surface beyond the gate edge can also supply electrons laterally, which a one-dimensional model excludes. Real devices break the assumption of a uniform surface potential, since oxide charge is scattered. A Gaussian spread of 25 mV lowers the 300 K trap peak to 0.82 of its value, and with it the estimate of $D$. At 450 K it raises the mean $C_I$ by about 15%, or 2.2 nF/cm$^2$, two thirds of $qD$. (The factor $e^{\beta\psi_s}$ alone would give 23%, but $F_s$ grows with $\psi_s$ too.) The recovery in the table therefore holds for a uniform device; with such a spread the circuit would have to be averaged over $\psi_s$ before $D$ could be trusted.

Mobile ions, which can drift in a heated oxide and shift the flat-band voltage, are left out. A few other omissions can be sized. The oxide field is 0.026 MV/cm at 0.25 V and 450 K, and 0.24 MV/cm at 1 V and 300 K. The tunnelling exponent is about 114, so direct leakage through an ideal oxide is negligible. The surface electron density at 1 V and 300 K is 2.5% of the band's effective density, so Boltzmann statistics serve. On a (100) surface, quantum confinement there raises the lowest electron level by at most 0.032 eV, which would modify $C_I$ but matters less where the oxide limits the response.

These conditions favour measuring $D$ at a temperature and bias where the computed $C_I$ is far below $qD$. If the peak formula is used, $n_s$ must also be far below $p_s$, so that the states exchange holes alone; otherwise the reading can be up to about 25% high even with negligible $C_I$. When hotter data are needed to reach slower states, the minority node belongs in the analysis, and the uncertainty of $C_I$ from temperature and potential spread must be small compared with $qD$. The full set of values is in the numerical output.

## Calculated quantities

```
oxide 10 nm, Cox 345.3 nF/cm2, acceptors 1.0e+15 cm^-3
true D 2.00e+10 cm^-2 eV^-1, capture c 3.0e-08 cm3/s
lifetime 1.0 us, substrate 500 um, band 1 kHz to 1 MHz
trap peak: x 1.980, height/D 0.4024, factor 2.485
Gate bias 0.25 V from flat band
T K | ni cm^-3 | psi_s V | CI nF/cm2 | minority rate kHz
300 | 1.07e+10 | 0.2244 | 1.371e-05 | 204
350 | 3.75e+11 | 0.2246 | 4.978e-03 | 220
400 | 5.63e+12 | 0.2248 | 4.494e-01 | 261
425 | 1.74e+13 | 0.2247 | 2.899e+00 | 314
450 | 4.79e+13 | 0.2236 | 1.436e+01 | 404
T K | apparent D | fitted D (cm^-2 eV^-1) | peak kHz | misfit %
300 | 2.00e+10 | 2.00e+10 | 1.8 | 0.16
350 | 2.12e+10 | 2.00e+10 | 5.6 | 0.22
400 | 2.51e+10 | 2.00e+10 | 42.2 | 0.38
425 | 3.22e+10 | 2.00e+10 | 133.4 | 1.22
450 | 6.52e+10 | 2.00e+10 | 237.1 | 3.11
300 to 450 K: CI grows x1.05e+06, minority rate x1.97
450 K: CD 19.72, CJ 1.93, qD 3.20 nF/cm2
450 K: Ggen 1.172, Gdiff 35.24 mS/cm2, L 40.9 um
450 K fit: c 9.51e-08 cm3/s, lifetime 1.214 us
450 K with no interface states: apparent D 5.06e+10 cm^-2 eV^-1
Gate bias 1.00 V from flat band
T K | peak Hz grid | peak Hz circuit | height grid | circuit nF/cm2
300 | 0.1056 | 0.1055 | 134.6 | 134.6
300 K: Ggen 189.4, ni/(tau Fi) 187.1, Gdiff 3.59 nS/cm2
310 | 0.2438 | 0.2437 | 135.4 | 135.4
350 | 5.926 | 5.892 | 137.7 | 137.7
400 | 396 | 390.6 | 139.0 | 139.0
440 | 8707 | 8787 | 135.8 | 135.3
450 | 1.679e+04 | 1.733e+04 | 132.7 | 131.0
activation energy: 0.671 eV near 305 K, 1.120 eV near 445 K
gap: 1.123 eV at 305 K, 1.083 eV at 445 K
Limits and neglected effects
450 K data fitted as 451 K: D 1.44e+10 cm^-2 eV^-1
25 mV potential spread: trap peak x0.818 at 300 K
same spread: mean CI about x1.23 at 450 K
0.25 V, 450 K: oxide field 0.0264 MV/cm, ns/Nc 1.39e-05
1.00 V, 300 K: oxide field 0.2382 MV/cm, ns/Nc 2.50e-02
tunnelling exponent (3.1 eV, 0.4 m_e): 114
confinement shift at 1 V, 300 K (0.92 m_e): at most 0.032 eV
series resistance: 0.78 ohm cm2 at 300 K, 1.97 at 450 K
```
